# Overall Rotation and Relative Methyl Torsion in Linear Dimethylzinc

## Problem

Dimethylzinc, $\mathrm{CH_3{-}Zn{-}CH_3}$, has a straight C–Zn–C axis. Treat the two methyl groups as equal rigid tops that turn about this axis through angles $\phi_1$ and $\phi_2$, both counted in the same sense about the same direction. Each top has moment of inertia $I$ about the axis, and one top alone has the kinetic constant

$$F=\frac{\hbar^2}{2I}.$$

The potential energy depends on the relative angle $\tau=\phi_1-\phi_2$.

(a) Separate the rotation of the whole molecule about its axis from the relative torsion, and find the kinetic constant of each.

(b) Find which torsional functions are allowed for each axial quantum number.

(c) Evaluate the constants, and the lowest levels with $K=0$ and $K=1$, for a C–H length of 1.10 Å, a Zn–C–H angle of 110° and a threefold barrier $V_3=6\ \mathrm{cm^{-1}}$.

## A tempting solution

Hold the second methyl group still and turn the first. Then $\dot\phi_2=0$ and $\dot\tau=\dot\phi_1$, so the kinetic energy is $\frac12 I\dot\tau^2$. The torsional constant therefore seems to be $F$. When the molecule turns as a whole its moment is $2I$, which gives the constant $F/2$. Since $\tau$ is an angle, its free wavefunctions are taken as $e^{i\mu\tau}$ with integer $\mu$, and without a barrier

$$E\overset{?}{=}\frac F2K^2+F\mu^2 .$$

Two free tops provide a check. Their wavefunctions are $e^{im_1\phi_1}e^{im_2\phi_2}$ with integers $m_1,m_2$, and their energies are $F(m_1^2+m_2^2)$. For $m_1=1$, $m_2=-1$ the function is $e^{i(\phi_1-\phi_2)}=e^{i\tau}$. It has no overall rotation, and its energy is $2F$. The tempting formula gives $F$.

## Where it fails

Turning one top while the other rests is not pure torsion. The mean angle

$$\Phi=\frac{\phi_1+\phi_2}{2}$$

then moves too, at the rate $\dot\Phi=\dot\tau/2$. Overall rotation at this rate, with moment $2I$, carries the energy

$$\tfrac12(2I)\left(\frac{\dot\tau}{2}\right)^2=\tfrac14I\dot\tau^2,$$

which is half of the $\frac12I\dot\tau^2$ assigned to torsion. In pure torsion the tops turn oppositely, each at half the relative rate, and the total axial angular momentum is zero.

The integer rule for $\mu$ is a second fault. A full turn of one top changes $\Phi$ as well as $\tau$, so periodicity cannot be imposed on $\tau$ alone.

## Correct separation

Solving the definitions of $\Phi$ and $\tau$ for the original angles gives

$$\phi_1=\Phi+\frac{\tau}{2},\qquad \phi_2=\Phi-\frac{\tau}{2}.$$

The axial kinetic energy is

$$\begin{aligned}
T&=\tfrac12I(\dot\phi_1^2+\dot\phi_2^2)\\
&=\tfrac12I\left[\dot\Phi^2+\dot\Phi\dot\tau+\tfrac14\dot\tau^2+\dot\Phi^2-\dot\Phi\dot\tau+\tfrac14\dot\tau^2\right]\\
&=\tfrac12(2I)\dot\Phi^2+\tfrac12\left(\frac I2\right)\dot\tau^2 .
\end{aligned}$$

The cross terms cancel because the tops are equal. The momenta are $p_\Phi=\partial T/\partial\dot\Phi=2I\dot\Phi$ and $p_\tau=\partial T/\partial\dot\tau=(I/2)\dot\tau$, so

$$T=\frac{p_\Phi^2}{4I}+\frac{p_\tau^2}{I}.$$

With $p=-i\hbar\,\partial$ for each coordinate, and $\hbar^2=2IF$,

$$H=-\frac F2\frac{\partial^2}{\partial\Phi^2}-2F\frac{\partial^2}{\partial\tau^2}+V(\tau).$$

The relative-torsion constant is $2F$, twice that of one methyl rotor, because the reduced moment is $I/2$. The overall axial constant is $F/2$.

The chain rule confirms the operator. Since $\partial_1=\frac12\partial_\Phi+\partial_\tau$ and $\partial_2=\frac12\partial_\Phi-\partial_\tau$, squaring and adding gives

$$\partial_1^2+\partial_2^2=\tfrac12\partial_\Phi^2+2\partial_\tau^2,$$

and multiplication by $-F$ gives the same two constants.

The factor two belongs to the full relative angle. If torsion is described by $\gamma=\tau/2$, then $\partial_\tau=\frac12\partial_\gamma$, and the term becomes $-(F/2)\partial_\gamma^2$. The energies do not change, because the potential is rewritten in $\gamma$ as well.

**End-over-end rotation.** Three equal hydrogens spaced by 120° have equal transverse moments in every direction, and their products of inertia with the axis vanish. The total transverse moment $I_\perp$ is therefore independent of $\tau$, and transverse rotation has no kinetic cross term with the tops. With $B=\hbar^2/(2I_\perp)$ and total angular momentum $J$, its energy is $B[J(J+1)-K^2]$, since the axial part $K^2$ must be removed from the square of the total. The complete coefficient of $K^2$ is thus $F/2-B$. The levels below contain the axial and torsional energy, without this end-over-end term.

## Allowed torsional functions

Write $\psi=e^{iK\Phi}\chi(\tau)$. Turning both tops by $2\pi$ changes $\Phi$ by $2\pi$ and leaves $\tau$ alone, so $K$ is an integer. Turning the first top alone by $2\pi$ sends $\Phi\to\Phi+\pi$ and $\tau\to\tau+2\pi$. The wavefunction must return to itself:

$$e^{iK(\Phi+\pi)}\chi(\tau+2\pi)=e^{iK\Phi}\chi(\tau)
\quad\Longrightarrow\quad
\chi(\tau+2\pi)=(-1)^K\chi(\tau).$$

For free tops,

$$m_1\phi_1+m_2\phi_2=(m_1+m_2)\Phi+\frac{m_1-m_2}{2}\tau .$$

Hence $K=m_1+m_2$ and $\mu=(m_1-m_2)/2$. The label $\mu$ is an integer for even $K$ and a half-integer for odd $K$. The energy is recovered correctly:

$$\frac F2K^2+2F\mu^2=\frac F2\left[(m_1+m_2)^2+(m_1-m_2)^2\right]=F(m_1^2+m_2^2).$$

The Hamiltonian separates, but the parity of $K$ still selects the torsional boundary condition.

## Effect of the barrier

A turn of either top by 120° restores the molecule, so $V$ has period $2\pi/3$. Reflection in a plane through the axis makes it even about the eclipsed and the staggered arrangements. With only the first harmonic kept, one of these is the minimum. Counting $\tau$ from it gives

$$V=\frac{V_3}{2}(1-\cos3\tau)=\frac{V_3}{2}-\frac{V_3}{4}\left(e^{3i\tau}+e^{-3i\tau}\right).$$

The potential raises every free level by $V_3/2$ and couples values of $\mu$ that differ by 3, with matrix element $-V_3/4$.

For odd $K$, the degenerate states $\mu=\pm\frac32$ are coupled directly. Their even and odd combinations shift by $-V_3/4$ and $+V_3/4$, so to first order they split by $V_3/2$.

For even $K$, the states $\mu=\pm3$ differ by 6 and are coupled through $\mu=0$. The even combination $(|3\rangle+|{-3}\rangle)/\sqrt2$ has the matrix element $-\sqrt2\,V_3/4$ with $|0\rangle$, which lies lower by $2F\cdot 3^2=18F$. The odd combination has none. Coupling to $\mu=\pm6$ shifts both equally. To second order the splitting is

$$\frac{(\sqrt2\,V_3/4)^2}{18F}=\frac{V_3^2}{144F}.$$

In the opposite limit of a high barrier, $V\approx\frac94V_3\tau^2$ near a minimum. An operator $-a\,\partial_\tau^2+b\tau^2$ has level spacing $2\sqrt{ab}$, so the spacing is $3\sqrt{2FV_3}$. Using $F$ for $2F$ would make it too small by a factor $\sqrt2$. This limit requires a spacing far below $V_3$, that is $V_3\gg18F$, which the present barrier does not satisfy.

## Numbers

The distance of each hydrogen from the axis is $\rho=1.10\sin110^\circ=1.034$ Å. Carbon and zinc lie on the axis, so

$$I=3m_{\mathrm H}\rho^2=3(1.00783)(1.0337)^2=3.23\ \mathrm{u\,Å^2}.$$

With $\hbar^2/2=16.858\ \mathrm{cm^{-1}\,u\,Å^2}$,

$$F=\frac{16.858}{3.2305}=5.22\ \mathrm{cm^{-1}},\qquad 2F=10.4\ \mathrm{cm^{-1}},\qquad \frac F2=2.61\ \mathrm{cm^{-1}}.$$

The relative constant corresponds to 313 GHz. With a Zn–C length of 1.93 Å, the end-over-end constant is much smaller, $B=0.135\ \mathrm{cm^{-1}}$.

The levels follow from diagonalizing the torsional problem. The table covers $K=0$ and $K=1$ only; levels with larger $|K|$ lie among them, the first at $2.952+4(F/2)=13.389\ \mathrm{cm^{-1}}$ for $|K|=2$. The next $K=1$ pair, $|\mu|=\frac52$ at $70.865\ \mathrm{cm^{-1}}$, also falls in this range and is not listed. The extra digits show splittings within the model.

| $K$ | $\lvert\mu\rvert$ | Energy (cm⁻¹) |
|---|---|---|
| 0 | 0 | 2.952 |
| 0 | 1 | 13.351, twice |
| 0 | 2 | 44.808, twice |
| 0 | 3 | 96.922 and 96.970 |
| 1 | 1/2 | 8.164, twice |
| 1 | 3/2 | 27.580 and 30.580 |

The first gap for $K=0$ is $13.351-2.952=10.40\ \mathrm{cm^{-1}}$, close to $2F$ and far from $F$. For $K=1$, the pair $\mu=\pm\frac32$ splits by $3.00\ \mathrm{cm^{-1}}$, as $V_3/2$ predicts. For $K=0$, the pair $\mu=\pm3$ splits by $0.048\ \mathrm{cm^{-1}}$, in agreement with $36/(144\times5.218)$.

The original Hamiltonian in $\phi_1$ and $\phi_2$ was also diagonalized directly. For barriers of 6 and 60 cm⁻¹, its lowest 30 levels agree with the separated problem within $4\times10^{-10}\ \mathrm{cm^{-1}}$. Replacing $2F$ by $F$ produces largest errors of 17 and 13 cm⁻¹ for the two barriers. Keeping $2F$ but using integer $\mu$ for every $K$ produces 7.8 and 5.6 cm⁻¹.

## When the factor is not two

Let the tops have moments $I_1,I_2$, with $S=I_1+I_2$. The overall angle must now be weighted, $\Phi_w=(I_1\phi_1+I_2\phi_2)/S$, so that

$$\phi_1=\Phi_w+\frac{I_2}{S}\tau,\qquad \phi_2=\Phi_w-\frac{I_1}{S}\tau.$$

In $\frac12I_1\dot\phi_1^2+\frac12I_2\dot\phi_2^2$, the cross term is proportional to $I_1I_2-I_2I_1=0$. The coefficient of $\frac12\dot\tau^2$ is

$$\frac{I_1I_2^2+I_2I_1^2}{S^2}=\frac{I_1I_2}{I_1+I_2}.$$

The relative constant is therefore

$$\frac{\hbar^2}{2}\left(\frac1{I_1}+\frac1{I_2}\right)=F_1+F_2.$$

For $\mathrm{CH_3{-}Zn{-}CD_3}$ at the same geometry, this is $5.22+2.61=7.83\ \mathrm{cm^{-1}}$. The allowed labels also change. Since $m_1\phi_1+m_2\phi_2=K\Phi_w+(m_1-KI_1/S)\tau$, the torsional label is $\mu=m_1-KI_1/S$, which for $I_2=2I_1$ and $K=1$ gives $|\mu|=\frac13,\frac23,\frac43,\dots$ If $I_2\to\infty$ at fixed $K$, the constant tends to $F_1$ and $\mu$ tends to an integer. The torsional part of the tempting solution describes that case: one methyl group on a partner too heavy to recoil.

## The model beside the real precursor

Dimethylzinc is used as a zinc source in vapour deposition. The geometry and barrier here are rough, round values chosen for a nearly free torsion, not measured results. At 300 K, $k_BT=208.5\ \mathrm{cm^{-1}}$, about 35 times the assumed barrier. Real molecules break the assumption of a straight, rigid frame, and these effects can be sized as follows.

**Bending.** Fix the skeleton at an angle $\theta$ from straight. Let $x$ bisect the C–Zn–C angle in its plane, let $J_x$ be the total moment about $x$, and put $s=\sin(\theta/2)$. The top axes now have opposite $x$ components of size $s$. When the tops turn at $\pm\dot\tau/2$ relative to the skeleton, they couple to its rotation $\omega_x$. With $x$ directed to make the coupling positive,

$$T=\tfrac12J_x\omega_x^2+Is\,\omega_x\dot\tau+\tfrac14I\dot\tau^2.$$

The coefficient of $p_\tau^2$ follows by setting the other momenta to zero. Here $J_x\omega_x+Is\dot\tau=0$, which leaves $T=\frac14I\dot\tau^2(1-2Is^2/J_x)$. The relative constant becomes $2F/(1-2Is^2/J_x)$. A harmonic estimate with a rough bending wavenumber of 150 cm⁻¹, and each methyl group taken as a point mass at its carbon, gives an rms bend of about 11° at 300 K. Held at that bend, the molecule has a relative constant only about 0.05% above $2F$. Bending matters more for the labels. The doubly degenerate bend carries its own axial angular momentum $\ell$, so the tops carry $m_1+m_2=K-\ell$ of the total $K$. The axial energy of the tops is then $\frac F2(K-\ell)^2$, apart from terms of the order of $B$, and the boundary condition is $\chi(\tau+2\pi)=(-1)^{K-\ell}\chi(\tau)$. The rule derived above is the case $\ell=0$. With a harmonic bend of 150 cm⁻¹, about 44% of the molecules have odd $\ell$ at 300 K.

**Methyl vibration.** Since $F\propto1/\rho^2$, zero-point motion changes its average. Harmonic estimates, with hydrogens moving against a fixed carbon at rough wavenumbers of 2900 and 1150 cm⁻¹, raise $F$ by about 0.5% for the symmetric C–H stretch and about 0.6% for the umbrella motion. A C–H length greater by 0.01 Å lowers $F$ by 1.8%, the largest of these changes. These figures do not give the net vibrational shift of $F$. With all three C–H stretches included, the harmonic stretch rise drops to about 0.2%. Anharmonicity works the other way and is larger: Morse C–H bonds with a 2900 cm⁻¹ fundamental are about 0.016 Å longer on average than at the minimum, which lowers $F$ by about 2.7%. The remaining methyl vibrations and any change of $V$ with bending are left out.

For equal tops on a straight axis, such changes of $I$ alter $F$ and $2F$ together and leave their ratio at two. An environment that acts on each methyl group separately, such as a surface, can make the potential depend on $\Phi$ as well as $\tau$. For a straight molecule the kinetic constants would keep their form, but overall rotation and torsion would no longer separate. The numerical output gives the remaining digits.

## Computed results

```
C-H length: 1.10 angstrom; Zn-C length: 1.93 angstrom
Zn-C-H angle: 110 degrees; H mass: 1.00783 u
H distance from axis: 1.0337 angstrom
hbar^2/2 in working units: 16.8576 cm^-1 u angstrom^2
One-methyl moment I: 3.2305 u angstrom^2
Overall axial moment: 6.4609 u angstrom^2
Relative reduced moment: 1.6152 u angstrom^2
One-methyl constant F: 5.2183 cm^-1
Relative-torsion constant: 10.4367 cm^-1
Relative-torsion constant: 312.88 GHz
Ratio relative constant / F: 2.000000
Overall axial constant: 2.6092 cm^-1
Constant for half-angle tau/2: 2.6092 cm^-1
End-over-end constant B: 0.1351 cm^-1
Barrier V3: 6.0 cm^-1
K=0 lowest 7 levels (cm^-1): 2.952 13.351 13.351 44.808 44.808 96.922 96.970
K=1 lowest 4 levels, axial energy included (cm^-1): 8.164 8.164 27.580 30.580
Splitting of mu=+-3/2, K=1: 2.9998 cm^-1
First-order value V3/2: 3.0000 cm^-1
Splitting of mu=+-3, K=0: 0.0479 cm^-1
Second-order value V3^2/(144F): 0.0479 cm^-1
Levels compared at each barrier: 30
V3=6 cm^-1: largest level difference 1.8e-12 cm^-1
  with F instead of 2F: 17.02 cm^-1
  with integer mu for every K: 7.83 cm^-1
V3=60 cm^-1: largest level difference 3.7e-10 cm^-1
  with F instead of 2F: 12.68 cm^-1
  with integer mu for every K: 5.58 cm^-1
CD3 one-rotor constant: 2.6112 cm^-1
CH3/CD3 relative constant: 7.8295 cm^-1
Temperature: 300 K; kT: 208.5 cm^-1
kT/V3: 34.8
Rough bend, stretch, umbrella wavenumbers: 150, 2900, 1150 cm^-1
Rms thermal bend from straight: 10.6 degrees
Change of 2F at this bend: 0.045 percent
Zero-point stretch change of F: 0.48 percent
Zero-point umbrella change of F: 0.57 percent
Change of F for C-H longer by 0.01 angstrom: -1.79 percent
```
